# The Wigner transport equation and its classical drift in quadratic potentials, part 2

An electron moves along $x$ in one band with constant effective mass $m$ and real potential energy $V(x,t)$, which already includes the electron's charge. There is no scattering, and many electrons are treated as independent. The question is when the motion of the Wigner function $f$ is classical, and how large the quantum corrections are otherwise.

The state is a wave function $\psi$ or a mixture of wave functions $\psi_j$ with weights $w_j$. Its density matrix is

$$ \rho(x_1,x_2,t) = \sum_j w_j\, \psi_j(x_1,t)\, \psi_j^*(x_2,t) . $$

With midpoint $x$, separation $s$ and wave number $k$, the Wigner function and the particle density $n$ are

$$ f(x,k,t) = \int ds\, e^{-iks}\, \rho\left(x+\tfrac{s}{2},\, x-\tfrac{s}{2},\, t\right) , \tag{1} $$

$$ n(x) = \rho(x,x) = \int \frac{dk}{2\pi}\, f(x,k) . \tag{3} $$

The function $f$ is real and dimensionless and may be negative. It satisfies $\int dx\, dk\, f/2\pi = 1$ and $|f| \le 2$. Integrals without limits run from $-\infty$ to $\infty$, and $\rho$ falls off fast enough for boundary terms to vanish. Primes denote derivatives in $x$. In the numerical examples lengths are in nm and energies in eV or meV.

The potential term $Q$ and the transport equation are

$$ Q[f] = \frac{1}{i\hbar} \int ds\, e^{-iks} \left[ V\left(x+\tfrac{s}{2}\right) - V\left(x-\tfrac{s}{2}\right) \right] \rho\left(x+\tfrac{s}{2},\, x-\tfrac{s}{2}\right) , \tag{6} $$

$$ \frac{\partial f}{\partial t} + \frac{\hbar k}{m} \frac{\partial f}{\partial x} = Q[f] . \tag{7} $$

For a potential at most quadratic in $x$, $Q$ is exactly the classical drift:

$$ Q[f] = \frac{1}{i\hbar} \frac{\partial V}{\partial x} \cdot i\, \frac{\partial}{\partial k} \int ds\, e^{-iks} \rho = \frac{1}{\hbar} \frac{\partial V}{\partial x} \frac{\partial f}{\partial k} . \tag{12} $$

No other twice differentiable potential has this property for all states. The examples also use a smooth barrier of finite depth $U$ and length scale $L$,

$$ V_G(x) = U \left( e^{-x^2/L^2} - 1 \right) , \tag{10} $$

whose top lies at $V=0$ and whose flat ends lie at $-U$.

### 11. The first quantum correction

Let $V$ be a polynomial. In its Taylor series about $x$, the even powers of $s$ cancel in the difference and the odd powers double:

$$ V\left(x+\tfrac{s}{2}\right) - V\left(x-\tfrac{s}{2}\right) = \sum_{n \ge 0} \frac{2}{(2n+1)!} \left(\frac{s}{2}\right)^{2n+1} V^{(2n+1)}(x) . $$

Each factor $s$ acts as $i\, \partial_k$ on $e^{-iks}$. With $i^{2n+1} = i(-1)^n$ and $2/2^{2n+1} = 1/4^n$, the factor $i$ cancels the one in $1/(i\hbar)$, and

$$ Q = \sum_{n \ge 0} \frac{(-1)^n}{\hbar\, 4^n (2n+1)!}\, V^{(2n+1)} \frac{\partial^{2n+1} f}{\partial k^{2n+1}} = \frac{V'}{\hbar} \frac{\partial f}{\partial k} - \frac{V'''}{24\hbar} \frac{\partial^3 f}{\partial k^3} + \dots \tag{14} $$

For a polynomial the sum ends. For other smooth potentials it is a formal series, which may or may not converge. In the variable $p = \hbar k$ the second term is $-\hbar^2 V'''\, \partial_p^3 f/24$, and this factor $\hbar^2$ is a real one.

The lowest moments do not see the correction. Multiply the second term by $k^r$ and integrate by parts three times. The result is zero for $r = 0, 1, 2$. For $r = 3$ it is

$$ -\frac{V'''}{24\hbar} \int \frac{dk}{2\pi}\, k^3 \frac{\partial^3 f}{\partial k^3} = \frac{6V'''}{24\hbar} \int \frac{dk}{2\pi}\, f = \frac{V'''}{4\hbar}\, n(x) . $$

At a given instant, the force term thus changes the local density, mean momentum and mean kinetic energy at the classical rates. The correction enters through the skewness of the momentum distribution and reaches the lower moments later, as the particles move.

### 12. A Gaussian packet and the size of the correction

Take the packet

$$ \psi(x) = (2\pi\sigma^2)^{-1/4} \exp\left[ -\frac{(x-x_0)^2}{4\sigma^2} + ik_0(x-x_0) \right] . $$

In the product $\psi(x+s/2)\, \psi^*(x-s/2)$ the terms linear in $s$ cancel in the real exponent, which leaves

$$ \rho = \frac{1}{\sqrt{2\pi\sigma^2}} \exp\left[ -\frac{(x-x_0)^2}{2\sigma^2} - \frac{s^2}{8\sigma^2} + ik_0s \right] . $$

The Gaussian integral over $s$ gives $\sqrt{8\pi\sigma^2}\, e^{-2\sigma^2(k-k_0)^2}$. With $\sigma_k = 1/(2\sigma)$,

$$ f = 2 \exp\left[ -\frac{(x-x_0)^2}{2\sigma^2} - \frac{(k-k_0)^2}{2\sigma_k^2} \right] . \tag{15} $$

This $f$ is positive: $x$ and $k$ are distributed like independent normal variables.

To compare the two terms of (14) at fixed $x$, use the norm $\|g\| = (\int dk\, g^2)^{1/2}$. By Parseval's theorem, $\|\partial_k^r f\|^2$ is proportional to the integral of $s^{2r} |\rho|^2$. Here $|\rho|^2 \propto e^{-s^2/4\sigma^2}$, a Gaussian of variance $2\sigma^2$, whose sixth moment is $15(2\sigma^2)^3$. Hence

$$ \frac{\|\partial_k^3 f\|}{\|\partial_k f\|} = \left[ \frac{15(2\sigma^2)^3}{2\sigma^2} \right]^{1/2} = 2\sqrt{15}\, \sigma^2 , \qquad \frac{\text{correction}}{\text{drift}} = \frac{\sqrt{15}\, \sigma^2}{12} \left| \frac{V'''}{V'} \right| . \tag{16} $$

The third-derivative term is small compared with the drift when $\sigma^2|V'''|$ is much smaller than $|V'|$. At a point where $V'=0$ the drift vanishes, and this ratio cannot be used.

### 13. Motion along classical trajectories

For a quadratic potential, follow $f$ along a path with $\dot{x} = \hbar k/m$ and $\dot{k} = -V'/\hbar$. The total derivative is

$$ \frac{df}{dt} = \frac{\partial f}{\partial t} + \frac{\hbar k}{m} \frac{\partial f}{\partial x} - \frac{V'}{\hbar} \frac{\partial f}{\partial k} = 0 . $$

Each value of $f$, positive or negative, is carried along unchanged.

The top of a barrier is approximated by $V = -m\Omega^2x^2/2$. With $\beta = m\Omega/\hbar$ the equations of motion are $\dot{x} = \Omega k/\beta$ and $\dot{k} = \Omega\beta x$. For initial values $x$ and $k$ their solution is

$$ x(t) = x \cosh\Omega t + \frac{k}{\beta} \sinh\Omega t , \qquad k(t) = k \cosh\Omega t + \beta x \sinh\Omega t , \tag{17} $$

as differentiation confirms. For the packet (15), $x(t)$ is a sum of two independent normal variables. Its mean $M$ and standard deviation $S$ are

$$ M = x_0 \cosh\Omega t + \frac{k_0}{\beta} \sinh\Omega t , \qquad S^2 = \sigma^2 \cosh^2\Omega t + \frac{\sigma_k^2}{\beta^2} \sinh^2\Omega t . \tag{18} $$

The probability of $x > 0$ is $\Phi(M/S)$, where $\Phi$ is the cumulative normal distribution. At long times $\cosh\Omega t$ and $\sinh\Omega t$ become equal and cancel in the ratio. Multiplying numerator and denominator by $\beta$ gives

$$ P_\infty = \Phi\left( \frac{k_0 + \beta x_0}{\sqrt{\sigma_k^2 + \beta^2\sigma^2}} \right) . \tag{19} $$

A point particle at the centre of the packet crosses from the left if $k_0 > \beta|x_0|$, that is, if it moves to the right with an energy above the top. The packet crosses in part even when its centre lies below the top, because $f$ extends to larger $k$ and to positions nearer the top. In this description the quantum mechanics of the crossing sits in the initial $f$, and the force term adds nothing to it.

### 14. Worked example: the top of a channel barrier

The parameters are rough typical values for a short InGaAs n-channel: $m = 0.042$ free-electron masses, $U = 0.05$ eV and $L = 15$ nm. They give $\hbar^2/m = 1.814$ eV nm². The parabola $-Ux^2/L^2$ has $m\Omega^2/2 = U/L^2$, so

$$ \hbar\Omega = \frac{1}{L} \sqrt{2U\frac{\hbar^2}{m}} = \frac{\sqrt{2 \times 0.05 \times 1.814}}{15}\ \text{eV} = 28.4\ \text{meV} . $$

Hence $1/\Omega = 23.2$ fs and $\beta = 0.0284/1.814 = 0.01565$ nm⁻².

The packet starts at $x_0 = -20$ nm with $\sigma = 5$ nm, $\sigma_k = 0.1$ nm⁻¹ and $k_0 = 0.28$ nm⁻¹. Its centre has the kinetic energy $1.814 \times 0.28^2/2 = 0.0711$ eV and the potential energy $-0.05 \times (20/15)^2 = -0.0889$ eV, so it lies 17.8 meV below the top. Equation (19) gives

$$ P_\infty = \Phi\left( \frac{0.28 - 0.313}{\sqrt{0.1^2 + 0.0783^2}} \right) = \Phi(-0.26) = 0.397 . $$

At $t = 60$ fs, (18) gives $M = -15.5$ nm and $S = 53.9$ nm, and so $P(x>0) = 0.3871$. The Schrödinger equation was also solved numerically by the split-operator Fourier method, on 8192 points 0.15 nm apart with 1200 time steps. It gives the same 0.3871; the two values differ by about $10^{-6}$.

The agreement does not depend on a positive $f$. Add to the packet a second one of equal width at $x = 5$ nm with wave number 0.10 nm⁻¹, and normalise the sum. The interference term now makes $f$ negative in places: among 24 sampled phase-space points its values range from $-1.00$ to $1.00$. After 30 fs in the parabola, the $f$ computed from the numerical wave function agrees at the ends of the 24 trajectories with the starting values to within $10^{-6}$.

### 15. The same barrier with a finite depth

The barrier $V_G$ has the same curvature at its top, but its third derivative does not vanish everywhere. With $z = x/L$, differentiation gives

$$ V_G' = -\frac{2zU}{L} e^{-z^2} , \qquad V_G''' = \frac{(12z - 8z^3)\, U}{L^3} e^{-z^2} , \qquad \frac{V_G'''}{V_G'} = \frac{4z^2 - 6}{L^2} . $$

At $x = -10.05$ nm, $z = -0.67$ and the last ratio is $-0.0187$ nm⁻². Equation (16) then estimates the correction as $\sqrt{15} \times 25 \times 0.0187/12 = 0.15$ of the drift. Numerical integration over $s$ gives a norm of $Q$ minus drift equal to 0.134 of the drift. With the third-derivative term included, 0.019 remains.

A second comparison shows that $Q$ is nonlocal. Clip the parabola at $-U$, so that it is flat beyond $|x| = 15$ nm. At $x = -10.05$ nm the potential is still the parabola, and all its local derivatives are unchanged. Yet $Q$ departs from the drift by 0.20 of the drift, because for $|s|/2 > 4.95$ nm one of the points $x \pm s/2$ lies on the flat part. The potential has to be quadratic over the whole region that $\rho$ reaches.

For the crossing of $V_G$, the packet's position, width and centre energy relative to the top are held fixed. At $-20$ nm, $V_G = -0.04155$ eV, which leaves a kinetic energy of 0.0238 eV and the wave number $k_G = 0.162$ nm⁻¹.

If (15) is moved along classical trajectories of $V_G$, energy conservation decides the outcome. A particle starting at $x < 0$ ends on the right if $k > \sqrt{-2mV_G}/\hbar$. One starting at $x > 0$ ends there if $k > -\sqrt{-2mV_G}/\hbar$. Call this threshold $k_c(x)$. Then

$$ P_{\text{cl}} = \int dx\, n(x)\, \Phi\left( \frac{k_G - k_c(x)}{\sigma_k} \right) = 0.329 . $$

The Schrödinger equation, solved as before over 300 fs in 3000 steps, gives 0.340. The initial $f$ is the same in both, so the difference of 0.012, or 3.4 % of the Schrödinger value, is the effect of the quantum terms in $Q$.

### 16. What the model leaves out

**Band shape.** A two-band estimate with the gap $E_g = 0.74$ eV replaces the kinetic energy $\varepsilon$ by the solution of $\varepsilon(1+\alpha\varepsilon) = \hbar^2k^2/2m$, with $\alpha = (1-0.042)^2/E_g = 1.24$ eV⁻¹. For the same initial packet the Schrödinger crossing probability falls from 0.340 to 0.322. This shift is comparable with the 0.012 caused by the quantum terms in $Q$. Its size depends on what is held fixed: here it is the wave number, so the change of band also lowers the energy of the packet.

**Phonon emission.** Let $\omega_p$ be the optical phonon frequency, $N$ its thermal occupation, and $C = 1/\varepsilon_\infty - 1/\varepsilon_s$ the difference of the inverse relative permittivities. The Fröhlich model takes the squared coupling as $e^2\hbar\omega_p C/(2\varepsilon_0 \mathcal{V} q^2)$ in a volume $\mathcal{V}$. In the golden rule, the energy delta function fixes the final wave number $k'$ and supplies $m/\hbar^2k'$. With $c$ the cosine of the scattering angle,

$$ \frac{1}{\tau} = \frac{2\pi}{\hbar}\, \frac{e^2\hbar\omega_p C}{2\varepsilon_0}\, (N+1)\, \frac{mk'}{4\pi^2\hbar^2} \int_{-1}^{1} \frac{dc}{k^2 + k'^2 - 2kk'c} . $$

The integral is $(kk')^{-1} \ln[(k+k')/(k-k')]$, so

$$ \frac{1}{\tau} = \frac{e^2\omega_p C (N+1)\, m}{4\pi\varepsilon_0\hbar^2 k} \ln\frac{k+k'}{k-k'} . $$

With rough values $\hbar\omega_p = 34$ meV and $C = 0.014$ at 300 K, the starting wave number 0.28 nm⁻¹ gives a $\tau$ of about 0.2 ps. If that rate persisted, about a quarter of the electrons would emit a phonon within 60 fs. The rate is that of a bulk crystal at the starting energy, and it does not persist along the path, because emission requires a kinetic energy above $\hbar\omega_p$. In the parabola the centre of the packet starts with 71 meV but loses all of it on the way to its turning point. In $V_G$ the centre starts with only 24 meV, below this threshold, though the faster part of the packet lies above it. That faster part is the one that crosses: a classical particle starting at $-20$ nm needs more than 41.55 meV to reach the top. Most of the crossing electrons therefore start above the threshold and can emit until the slope has slowed them below it. An electron that passes above the top has more than 50 meV on the flat part beyond, so it can emit a phonon there.

Phonon absorption has no threshold. Its rate follows from the same formula with $N$ in place of $N+1$ and $k'-k$ in place of $k-k'$, where $k'$ is now the larger wave number. At 24 meV and 300 K this gives a time of about 0.5 ps, which is not long compared with the 300 fs of the crossing calculation.

**Comparison with a real channel.** The barrier of 50 meV is about twice the thermal energy of 25.9 meV at 300 K. This suits a transistor near its on state; a blocking barrier is several times higher. For a rough sheet density of $10^{12}$ cm⁻² in the source, the two-dimensional density of states $m/\pi\hbar^2$ gives a Fermi energy of 57 meV at zero temperature in a parabolic band. At 300 K the Fermi level for the same density is 54 meV, and the nonparabolic band lowers it to about 48 meV. This is roughly twice the thermal energy, so the source is moderately degenerate. For independent electrons this changes the mixture that enters, not $Q$. It also fills part of the final states in the source, which makes the phonon rates there lower than the estimates above. The largest field of $V_G$ is 0.029 MV/cm and its drop is 0.07 of the gap, so the barrier alone offers no valence state at the electron's energy. A drain bias lowers both band edges on the drain side, so an electron coming from the source still meets no valence state. A bias comparable with the gap can, however, allow valence electrons of the channel to tunnel into empty conduction states of the drain, a process that a one-band model leaves out. A drain bias would also make the barrier asymmetric. Neither these effects nor those of the Coulomb forces between the electrons are estimated here. The endless parabola is itself unrealistic: at 53.9 nm from the top, one spread of the packet at 60 fs, it lies 0.65 eV down. Phonon emission limits the coherent description wherever the kinetic energy exceeds the phonon energy for a time comparable with $\tau$. At 300 K, absorption limits it below that energy too, once the motion lasts for a time comparable with 0.5 ps.
